\section*{Where do the $-2K^2$ and the Coriolis terms of the body-fixed dimer Hamiltonian come from?}

\textbf{Question.} In space-fixed axes the end-over-end rotation of a weakly bound dimer contributes $\hbar^2\mathbf L^2/2\mu R^2$ to the Hamiltonian. With the $z$ axis along the intermolecular vector this is supposed to become $\hbar^2(\mathbf J-\mathbf j)^2/2\mu R^2$, with a matrix that is tridiagonal in the projection $K$, while the potential is diagonal in $K$. But a vector fixes two Euler angles, not three. What does $\mathbf J$ mean in such a frame, and how is the square to be read? Can someone derive the matrix elements, signs included, and show how they split a $K=1$ level of Li$^+$ with H$_2$ into two levels of opposite parity?

\textbf{Answer.} The change of frame is a unitary transformation that depends on the two polar angles of the intermolecular vector. It removes these angles from the potential, and its derivatives with respect to them produce the Coriolis terms.

\subsection*{Premises and conventions}

\begin{enumerate}
\item The nuclei move nonrelativistically on one Born--Oppenheimer surface, without external fields. Electronic angular momentum and nuclear spin do not enter the Hamiltonian, so the angular momentum quantum numbers below are integers.
\item The monomers A and B are rigid. The symbol $\xi$ stands for the positions of the nuclei relative to the centre of mass of their own monomer. The rotational kinetic energies $T_A$ and $T_B$ act on $\xi$ and commute with the monomer angular momenta $\mathbf j_A$ and $\mathbf j_B$. For an atom both $T$ and $\mathbf j$ vanish.
\item The interaction $V(\mathbf R,\xi)$, where $\mathbf R$ points from the centre of mass of A to that of B, is unchanged when $\mathbf R$ and $\xi$ are rotated together or inverted together.
\end{enumerate}

Angular momenta are measured in units of $\hbar$, so that $[j_x,j_y]=ij_z$ and cyclically. With $j_\pm=j_x\pm ij_y$ and Condon--Shortley phases,
\begin{equation}\label{ladder}
j_\pm|jK\rangle=c_\pm(j,K)\,|j,K\pm1\rangle,\qquad
c_\pm(j,K)=\sqrt{j(j+1)-K(K\pm1)} .
\end{equation}
Rotations are active, and $d^J_{MK}(\beta)=\langle JM|e^{-i\beta J_y}|JK\rangle$. The vector $\mathbf R$ has length $R$, polar angle $\beta$ and azimuth $\alpha$, with volume element $R^2\sin\beta\,dR\,d\beta\,d\alpha$.

\subsection*{1. The space-fixed Hamiltonian}

The kinetic energy of each monomer is that of its centre of mass plus $T_A$ or $T_B$. The two translational terms separate into the free motion of the total centre of mass, which we drop, and a relative motion with reduced mass $\mu=m_Am_B/(m_A+m_B)$. Writing the Laplacian of $\mathbf R$ in polar coordinates gives
\begin{equation}\label{sf}
H=T_A+T_B-\frac{\hbar^2}{2\mu R}\frac{\partial^2}{\partial R^2}R+B_R\,\mathbf L^2+V,
\qquad B_R=\frac{\hbar^2}{2\mu R^2}.
\end{equation}
The orbital angular momentum of $\mathbf R$ has the components
\begin{equation}\label{Lcomp}
L_z=-i\partial_\alpha,\qquad L_\pm=e^{\pm i\alpha}\left(\pm\partial_\beta+i\cot\beta\,\partial_\alpha\right),
\end{equation}
and its square is
\begin{equation}\label{Lsq}
\mathbf L^2=S+\left(\frac{-i\partial_\alpha}{\sin\beta}\right)^2,\qquad S=-\partial_\beta^2-\cot\beta\,\partial_\beta .
\end{equation}
Define $\mathbf j=\mathbf j_A+\mathbf j_B$ and $\mathbf J=\mathbf L+\mathbf j$. The total angular momentum $\mathbf J$ generates the joint rotations of premise 3 and therefore commutes with $H$. In space-fixed components, $\mathbf L^2=(\mathbf J-\mathbf j)^2$ holds by definition.

\subsection*{2. The two-angle frame}

The rotation $\mathcal R=\mathcal R_z(\alpha)\mathcal R_y(\beta)$ carries the space-fixed axes into
\begin{equation}\label{axes}
\begin{aligned}
\mathbf e_x&=(\cos\beta\cos\alpha,\ \cos\beta\sin\alpha,\ -\sin\beta),\\
\mathbf e_y&=(-\sin\alpha,\ \cos\alpha,\ 0),\qquad \mathbf e_z=\mathbf R/R .
\end{aligned}
\end{equation}
The third Euler angle is set to zero by convention, so the turning of the monomers about $\mathbf R$ remains part of $\xi$. On functions of $\xi$ this rotation is represented by
\begin{equation}
U=e^{-i\alpha j_z}e^{-i\beta j_y},\qquad (Uf)(\xi)=f(\mathcal R^{-1}\xi).
\end{equation}
Write the wave function as $\Psi=U\psi$. The monomer arguments of $\psi$ are then $\mathcal R^{-1}\xi$, the components along the axes \eqref{axes}, and an operator $O$ on $\Psi$ becomes $\tilde O=U^\dagger OU$ on $\psi$. When they act on $\psi$, the operators $j_x,j_y,j_z$ differentiate the body-fixed monomer coordinates. They keep their ordinary commutation rules, and they commute with $\partial_\alpha$ and $\partial_\beta$, which are now taken with those coordinates held fixed.

The operators $T_A$, $T_B$ and $\mathbf j^2$ commute with $\mathbf j$, and $U$ does not contain $R$. Hence these three operators and the radial kinetic energy keep their form. For the potential, premise 3 gives
\begin{equation}
\tilde V=V(\mathbf R,\mathcal R\xi)=V(\mathcal R^{-1}\mathbf R,\xi)=V(R\hat{\mathbf z},\xi),
\end{equation}
which is independent of $\alpha$ and $\beta$. A rotation about $z$ leaves $R\hat{\mathbf z}$ in place, so by premise 3 again, applying it to $\xi$ alone leaves $\tilde V$ unchanged:
\begin{equation}\label{Vcomm}
[\tilde V,j_z]=0 .
\end{equation}

To transform the angular derivatives we need
\begin{equation}\label{rot}
\begin{aligned}
e^{i\beta j_y}j_ze^{-i\beta j_y}&=\cos\beta\,j_z-\sin\beta\,j_x,\\
e^{i\beta j_y}j_xe^{-i\beta j_y}&=\cos\beta\,j_x+\sin\beta\,j_z,\\
e^{i\alpha j_z}j_\pm e^{-i\alpha j_z}&=e^{\pm i\alpha}j_\pm .
\end{aligned}
\end{equation}
These hold because, by the commutation rules, both sides obey the same first-order differential equations in the angle and agree at zero angle. The product rule now yields
\begin{equation}\label{der}
U^\dagger\partial_\beta U=\partial_\beta-ij_y,\qquad
U^\dagger\partial_\alpha U=\partial_\alpha-i\cos\beta\,j_z+i\sin\beta\,j_x .
\end{equation}

\subsection*{3. What $\mathbf J$ becomes}

From \eqref{rot}, the space-fixed components of $\mathbf j$ transform as
\begin{equation}
\begin{aligned}
U^\dagger j_zU&=\cos\beta\,j_z-\sin\beta\,j_x,\\
U^\dagger j_\pm U&=e^{\pm i\alpha}(\cos\beta\,j_x+\sin\beta\,j_z\pm ij_y).
\end{aligned}
\end{equation}
Insert \eqref{der} into \eqref{Lcomp} and add these expressions. The terms in $j_x$ and $j_y$ cancel, and in $\tilde J_\pm$ the coefficient of $j_z$ is $\cos^2\beta/\sin\beta+\sin\beta=1/\sin\beta$. The space-fixed components of $\mathbf J$, acting on $\psi$, are therefore
\begin{equation}\label{Jt}
\tilde J_z=-i\partial_\alpha,\qquad
\tilde J_\pm=e^{\pm i\alpha}\left(\pm\partial_\beta+i\cot\beta\,\partial_\alpha+\frac{j_z}{\sin\beta}\right).
\end{equation}

To square this vector, introduce an operator $G$ and its value $G_{MK}$ on functions for which $-i\partial_\alpha=M$ and $j_z=K$:
\begin{equation}
G=\frac{-i\partial_\alpha-\cos\beta\,j_z}{\sin\beta},\qquad
G_{MK}=\frac{M-K\cos\beta}{\sin\beta}.
\end{equation}
Since $G_{M,K+1}=G_{MK}-\cot\beta$ and $dG_{MK}/d\beta=K-\cot\beta\,G_{MK}$, multiplying out gives
\begin{equation}\label{fact}
(G_{M,K+1}-\partial_\beta)(G_{MK}+\partial_\beta)=S+G_{MK}^2-K .
\end{equation}
On such a function $\tilde J_+$ acts as $e^{i\alpha}(G_{KM}+\partial_\beta)$, and $\tilde J_-$ acts on the result as $e^{-i\alpha}(G_{K,M+1}-\partial_\beta)$. Equation \eqref{fact} with $M$ and $K$ interchanged then turns $\tilde{\mathbf J}^2=\tilde J_-\tilde J_++\tilde J_z^2+\tilde J_z$ into $S+G_{KM}^2+M^2$. Now $G_{KM}^2+M^2=G_{MK}^2+K^2$, because both equal $(M^2+K^2-2MK\cos\beta)/\sin^2\beta$. These functions span the whole space, so
\begin{equation}\label{Jsq}
\tilde{\mathbf J}^2=S+G^2+j_z^2 .
\end{equation}

Projecting \eqref{Jt} on the axes \eqref{axes}, with the unit vectors written to the left, gives the body-fixed components
\begin{equation}\label{Jb}
J^{\mathrm b}_x=-G,\qquad J^{\mathrm b}_y=-i\partial_\beta,\qquad J^{\mathrm b}_z=j_z .
\end{equation}
The last equality expresses $\mathbf R\cdot\mathbf L=0$. One number $K$ is thus the projection of both $\mathbf J$ and $\mathbf j$ on the intermolecular axis.

\subsection*{4. What $(\mathbf J-\mathbf j)^2$ becomes}

By \eqref{der}, the first part of \eqref{Lsq} transforms into
\begin{equation}
-(\partial_\beta-ij_y)^2-\cot\beta\,(\partial_\beta-ij_y)
=S+2ij_y\partial_\beta+j_y^2+i\cot\beta\,j_y .
\end{equation}
In the second part, $-i\partial_\alpha/\sin\beta$ becomes $G+j_x$. Because $G$ contains $j_z$, we have $[G,j_x]=-i\cot\beta\,j_y$, and so
\begin{equation}
(G+j_x)^2=G^2+2j_xG+j_x^2-i\cot\beta\,j_y .
\end{equation}
The terms in $\cot\beta\,j_y$ cancel in the sum. Use \eqref{Jsq} to replace $S+G^2$ by $\tilde{\mathbf J}^2-j_z^2$, and write $j_x^2+j_y^2=\mathbf j^2-j_z^2$. Each replacement supplies one $-j_z^2$, which is the origin of the $-2K^2$. Expressing $j_x$ and $j_y$ through $j_\pm$ gives
\begin{equation}\label{Lt}
\tilde{\mathbf L}^2=\tilde{\mathbf J}^2+\mathbf j^2-2j_z^2+j_+(G+\partial_\beta)+j_-(G-\partial_\beta).
\end{equation}
By \eqref{Jb}, the last three terms equal $-2\sum_aj_aJ^{\mathrm b}_a$, with $a=x,y,z$. The body-fixed Hamiltonian is therefore
\begin{equation}\label{H}
\boxed{\tilde H=T_A+T_B-\frac{\hbar^2}{2\mu R}\frac{\partial^2}{\partial R^2}R
+\frac{\hbar^2}{2\mu R^2}\Big(\tilde{\mathbf J}^2+\mathbf j^2-2\sum_aj_aJ^{\mathrm b}_a\Big)+\tilde V}
\end{equation}
The bracket is the meaning of $(\mathbf J-\mathbf j)^2$ in this frame. The factor $j_a$ has to stand to the left, since $j_x$ does not commute with $J^{\mathrm b}_x$. The operator $\tilde{\mathbf J}^2$ is the one in \eqref{Jsq}, which differs from $\sum_a(J^{\mathrm b}_a)^2$ by the term $-\cot\beta\,\partial_\beta$.

\subsection*{5. Basis and matrix elements}

Couple the eigenstates of $T_A$ and $T_B$ with Clebsch--Gordan coefficients to orthonormal functions $\chi_{njK}(\xi)$, on which $\mathbf j^2=j(j+1)$, $j_z=K$ and $T_A+T_B=E_n$. The label $n$ collects $j_A$, $j_B$ and the remaining monomer quantum numbers. For given $J$ and $M$ take
\begin{equation}\label{basis}
\Phi_{njK}=\sqrt{\frac{2J+1}{4\pi}}\;e^{iM\alpha}\,d^J_{MK}(\beta)\,\chi_{njK}(\xi),\qquad |K|\le\min(J,j).
\end{equation}
For fixed $M$ and $K$, the $d^J_{MK}$ form a complete orthogonal set in $\beta$, with squared norm $2/(2J+1)$ under the weight $\sin\beta$. The functions \eqref{basis}, taken for all $J$ and $M$, are thus orthonormal and complete in the angular variables.

To find the action of $G\pm\partial_\beta$, let $\mathcal J_a$ be the angular momentum matrices of dimension $2J+1$ and let $d=e^{-i\beta\mathcal J_y}$. Differentiation gives $\partial_\beta d=-\tfrac12d(\mathcal J_+-\mathcal J_-)$. The first line of \eqref{rot} gives $\mathcal J_zd=d(\cos\beta\,\mathcal J_z-\sin\beta\,\mathcal J_x)$, whose $MK$ element reads $G_{MK}d_{MK}=-\tfrac12[d(\mathcal J_++\mathcal J_-)]_{MK}$. Adding and subtracting the two relations, we obtain
\begin{equation}\label{dlad}
(G_{MK}\pm\partial_\beta)\,d^J_{MK}=-c_\pm(J,K)\,d^J_{M,K\pm1}.
\end{equation}
Apply the upper and then the lower relation, and note that $c_-(J,K+1)=c_+(J,K)$. Comparison with \eqref{fact} shows that $S+G_{MK}^2-K$ has the eigenvalue $J(J+1)-K(K+1)$ on $d^J_{MK}$. By \eqref{Jsq} and \eqref{Jt}, $\Phi_{njK}$ therefore has $\tilde{\mathbf J}^2=J(J+1)$ and $\tilde J_z=M$.

In the last two terms of \eqref{Lt}, the factor $G\pm\partial_\beta$ shifts $K$ in the $d$ function by \eqref{dlad}, and $j_\pm$ shifts $K$ in $\chi$ in the same direction by \eqref{ladder}. The product is again a member of the basis. In units of $\hbar^2/2\mu R^2$, the nonzero elements of the end-over-end term are
\begin{equation}\label{elements}
\boxed{\begin{aligned}
\langle njK|\tilde{\mathbf L}^2|njK\rangle&=J(J+1)+j(j+1)-2K^2,\\
\langle nj,K\pm1|\tilde{\mathbf L}^2|njK\rangle&=-\sqrt{J(J+1)-K(K\pm1)}\,\sqrt{j(j+1)-K(K\pm1)} .
\end{aligned}}
\end{equation}
The second line is the Coriolis coupling. It vanishes when $K\pm1$ would leave the range allowed in \eqref{basis}.

For the potential, \eqref{Vcomm} implies $(K-K')\langle\chi_{n'j'K'}|\tilde V|\chi_{njK}\rangle=0$. When $K'=K$, the integral over $\alpha$ and $\beta$ is the normalisation integral, so
\begin{equation}\label{Vel}
\langle n'j'K'|\tilde V|njK\rangle=\delta_{K'K}\,\langle\chi_{n'j'K}|\tilde V|\chi_{njK}\rangle ,
\end{equation}
independently of $J$ and $M$. The potential can mix $n$ and $j$ but conserves $K$, whereas the Coriolis term changes $K$ but conserves $n$ and $j$. Equations \eqref{H}, \eqref{elements} and \eqref{Vel} rest on premises 1 to 3 and on no further assumption.

The case $J=j=1$ checks the sign. In the order $K=1,0,-1$,
\begin{equation}
\tilde{\mathbf L}^2=\begin{pmatrix}2&-2&0\\-2&4&-2\\0&-2&2\end{pmatrix},
\end{equation}
with eigenvalues $0$, $2$ and $6$. These are $l(l+1)$ for $l=0,1,2$, as the addition of angular momenta requires. The null vector is $(1,1,1)$. By the orthogonality of the matrix $d$, the corresponding state $U\sum_K\Phi_{n1K}$ is proportional to $\chi_{n1M}$ in space-fixed coordinates. It is independent of $\alpha$ and $\beta$, as a state with $l=0$ must be.

\subsection*{6. Parity and the doubling of $K=1$}

Now let A be an atom and B a linear molecule with $T_B=b\,\mathbf j^2$. Then $\chi_{jK}=Y_{jK}(\theta,\varphi)$, where $\theta$ and $\varphi$ are the body-fixed angles of the molecular axis, and $\tilde V=V(R,\theta)$.

Inversion $\Pi$ sends $(\alpha,\beta)$ to $(\alpha+\pi,\pi-\beta)$. By \eqref{axes}, $\mathbf e_x$ is unchanged, while $\mathbf e_y$ and $\mathbf e_z$ are reversed. The molecular axis is reversed too, so its body-fixed components $(x,y,z)$ become $(-x,y,z)$, that is, $\varphi\to\pi-\varphi$ at fixed $\theta$. The symmetry relations $Y_{jK}(\theta,\pi-\varphi)=Y_{j,-K}(\theta,\varphi)$ and $d^J_{MK}(\pi-\beta)=(-1)^{J+M}d^J_{M,-K}(\beta)$, together with the factor $(-1)^M$ from $e^{iM\alpha}$, give
\begin{equation}
\Pi\,\Phi_{jK}=(-1)^J\,\Phi_{j,-K}.
\end{equation}
Call a state $e$ if its parity is $(-1)^J$ and $f$ if it is $-(-1)^J$. The functions with $K=0$ are of type $e$, and for $K\ge1$
\begin{equation}
\Phi^{e}_{jK}=\frac{\Phi_{jK}+\Phi_{j,-K}}{\sqrt2},\qquad
\Phi^{f}_{jK}=\frac{\Phi_{jK}-\Phi_{j,-K}}{\sqrt2}.
\end{equation}
Since $H$ commutes with $\Pi$, the two types do not mix. The elements \eqref{elements} and \eqref{Vel} are unchanged when the signs of all $K$ are reversed, and none connects $K=1$ directly with $K=-1$. The $e$ and $f$ blocks therefore coincide for $K\ge1$. The $e$ block contains in addition the $K=0$ functions, which couple equally to $K=1$ and $K=-1$:
\begin{equation}\label{c01}
\langle\Phi_{j0}|\tilde H|\Phi^e_{j1}\rangle=-\sqrt2\,B_R\sqrt{J(J+1)\,j(j+1)} .
\end{equation}
This coupling causes the parity doubling. Because the $f$ block is the $e$ block with some rows and columns removed, the variational principle shows that the lowest $f$ level cannot lie below the lowest $e$ level of the same $J$.

For an explicit formula, add the model premise that $R$ is held fixed and the radial kinetic energy is dropped. Apart from the common shift $B_RJ(J+1)$, the block of given $K$ is
\begin{equation}\label{hK}
h_K=(b+B_R)\,\mathbf j^2-2B_RK^2+V(R,\theta).
\end{equation}
Let $u$ be a normalised eigenvector of $h_1$ whose eigenvalue $\epsilon_1$ is not degenerate with any other state of the $e$ block. Let $v_k$ and $\epsilon_{0k}$ be the normalised eigenvectors and the eigenvalues of $h_0$. Treat the Coriolis term as a perturbation. Odd orders vanish, since each step changes $K$ by one. In second order the shifts due to $K=2$ are equal for $e$ and $f$ and cancel in the difference, leaving the contribution of \eqref{c01}. Up to terms of fourth order,
\begin{equation}\label{q}
E_f-E_e=q\,J(J+1),\qquad
q=2B_R^2\sum_k\frac{|\langle v_k|j_-|u\rangle|^2}{\epsilon_{0k}-\epsilon_1}.
\end{equation}

\subsection*{7. Illustration: a model of Li$^+$ with H$_2$}

Take the masses $m_{\mathrm{Li}}=7.016$ amu and $m_{\mathrm H}=1.008$ amu. Assume a fixed separation $R=2.0$~\AA, a bond length $r=0.75$~\AA, and an interaction $V=V_2P_2(\cos\theta)$ with $V_2/hc=1000\ \mathrm{cm^{-1}}$, whose minimum is T-shaped. These three values are assumed parameters, and the results below belong to this model. They give $\mu=1.566$ amu, $B_R/hc=2.691\ \mathrm{cm^{-1}}$ and, with $b=\hbar^2/m_{\mathrm H}r^2$, $b/hc=59.46\ \mathrm{cm^{-1}}$.

Applying the recurrence $\cos\theta\,Y_{jK}=a_{j+1}Y_{j+1,K}+a_jY_{j-1,K}$ twice, with $a_j^2=(j^2-K^2)/(4j^2-1)$, gives the elements of the Legendre polynomial $P_2$:
\begin{equation}\label{P2}
\langle jK|P_2|jK\rangle=\frac{j(j+1)-3K^2}{(2j-1)(2j+3)},\qquad
\langle j+2,K|P_2|jK\rangle=\tfrac32\,a_{j+1}a_{j+2}.
\end{equation}
Even and odd $j$ do not mix, and we take odd $j$, that is, ortho-H$_2$.

If the basis is cut to $j=1$, the potential is $2V_2/5$ for $K=0$ and $-V_2/5$ for $K=1$. By \eqref{hK}, the $K=0$ state then lies above $K=1$ by $\Delta=2B_R+3V_2/5$. The $e$ block is a $2\times2$ matrix with off-diagonal element $-2B_R\sqrt{J(J+1)}$, and the $f$ level is unshifted, so that
\begin{equation}\label{two}
E_f-E_e=\sqrt{\Delta^2/4+4B_R^2J(J+1)}-\Delta/2,
\end{equation}
where $\Delta/hc=605.4\ \mathrm{cm^{-1}}$.

To include the mixing of $j$ by the potential, use $j=1,3,\dots,15$. The lowest eigenvalue of $h_0$ now lies $463.7\ \mathrm{cm^{-1}}$ above the lowest eigenvalue $\epsilon_1$ of $h_1$, so every denominator in \eqref{q} is positive. The sum gives $q/hc=0.0900\ \mathrm{cm^{-1}}$. Diagonalising the $e$ and $f$ blocks built from \eqref{elements}, \eqref{c01} and \eqref{P2}, with all allowed $K$, gives the lowest levels in the table. The last two columns are the splittings from the two formulas, and all energies are divided by $hc$ and given in cm$^{-1}$.

\begin{center}
\begin{tabular}{cccccc}
$J$ & $E_e-\epsilon_1$ & $E_f-\epsilon_1$ & $E_f-E_e$ & Eq.~\eqref{q} & Eq.~\eqref{two}\\
\hline
1 & 5.202 & 5.382 & 0.1799 & 0.1799 & 0.0957\\
2 & 15.576 & 16.116 & 0.5394 & 0.5397 & 0.2870\\
3 & 31.138 & 32.216 & 1.0780 & 1.0794 & 0.5737
\end{tabular}
\end{center}

Lowering the basis limit from $j=15$ to $j=11$ changes the $J=1$ splitting by less than one part in $10^5$. The $K=1$ functions carry a weight of 0.9976 in the $J=3$ level of type $e$, which justifies labelling it by $K=1$. The basis cut to $j=1$ gives a fraction 0.53 of the $J=1$ splitting, so the mixing of $j$ by the potential increases the doubling in this model. In each of the three doublets the level of parity $(-1)^J$ is the lower one, and the splitting agrees with $qJ(J+1)$ to within one percent.